# Energy scaling of a stretching ridge in a thin elastic sheet: a numerical check

```python
"""Energy of a stretching ridge in a thin elastic sheet.

Result under test: E = C D alpha^(7/3) (X/h)^(1/3) for h << X, where
D = bending stiffness, X = ridge length, h = thickness, alpha = flank slope.
Scaled form: eps = (h/(sqrt(12) alpha X))^(1/3), width scale w = eps X,
E = (D alpha^2/eps) e, C = 12^(1/6) e, and e stays between two constants.
Scaled coordinates: xi = x/X, eta = y/w. Height F = f/(alpha w).
phi = F + |eta| is the departure from the sharp roof.
The frame at xi = 0, 1 fixes F and U = 0; it is rounded over a width eta0.
"""
import numpy as np
import scipy.sparse as sp
from scipy.sparse.linalg import splu
from scipy.integrate import solve_bvp, trapezoid
from scipy.optimize import brentq
from scipy.special import beta
from scipy import constants

NU = 0.35
ETA0 = 0.1
FLANK = 8.0
B = np.sqrt(15.0) - 3.0
A = B - 1.0


def gauss(lo, hi, n):
    z, w = np.polynomial.legendre.leggauss(n)
    return 0.5 * (hi - lo) * z + 0.5 * (hi + lo), 0.5 * (hi - lo) * w


# ---------- explicit trial sheet ----------
def profile(t):
    return (A + B * t) * np.exp(-t)


def profile_d1(t):
    return (1 - B * t) * np.exp(-t)


def profile_d2(t):
    return (B * t - 1 - B) * np.exp(-t)


def slope_tail(t):
    """Integral of profile_d1 squared from t to infinity."""
    c = 1 - B * t
    return np.exp(-2 * t) * (c**2 / 2 - c * B / 2 + B**2 / 4)


def width(xi, lam, delta):
    """Local ridge width and its first two derivatives."""
    s, s1, s2 = 4 * xi * (1 - xi), 4 - 8 * xi, -8.0
    q, q1, q2 = s**2 + delta**2, 2 * s * s1, 2 * s1**2 + 2 * s * s2
    first = lam / 3 * q**(-2 / 3) * q1
    second = lam / 3 * (q**(-2 / 3) * q2 - 2 / 3 * q**(-5 / 3) * q1**2)
    return lam * q**(1 / 3), first, second


def half_ridge_points(delta, n):
    z, wz = gauss(0.0, np.arcsinh(2 / delta), n)
    return delta / 4 * np.sinh(z), wz * delta / 4 * np.cosh(z)


T, WT = gauss(0.0, 40.0, 240)
G, G1, G2 = profile(T), profile_d1(T), profile_d2(T)
LEVER = G - T * G1
STRAIN_SHAPE = -0.5 * (G**2 + T * slope_tail(T))


def both_sides(values):
    return 2 * np.sum(WT * values)


BEND_NUMBER = both_sides(G2**2)
STRETCH_NUMBER = both_sides(STRAIN_SHAPE**2)


def trial_energy(eps, lam, delta, nu=NU):
    """Scaled energy of the trial sheet from the derived strain formula."""
    xi, wx = half_ridge_points(delta, 400)
    om, o1, o2 = width(xi, lam, delta)
    twist = both_sides(T**2 * G2**2)
    bend = BEND_NUMBER / om + 2 * (1 - nu) * eps**2 * o1**2 * twist / om
    bend += 2 * nu * eps**2 * (o2 * both_sides(LEVER * G2) + o1**2 * twist / om)
    bend += eps**4 * (om * o2**2 * both_sides(LEVER**2)
                      + 2 * o1**2 * o2 * both_sides(LEVER * T**2 * G2)
                      + o1**4 / om * both_sides(T**4 * G2**2))
    stretch = STRETCH_NUMBER * om**3 * o2**2
    return np.sum(wx * (bend + stretch))


def trial_fields(xi, eta, lam, delta):
    om, o1, _ = width(xi, lam, delta)
    t = eta / om
    g, j = profile(t), slope_tail(t)
    return (-0.5 * om * o1 * (g**2 + t * j),
            -eta / 2 + om * (g + j / 2),
            -eta + om * g)


def trial_energy_from_displacements(eps, lam, delta, nu=NU):
    """Same energy, all strains by finite differences of displacements."""
    xi, wx = half_ridge_points(delta, 50)
    t, wt = gauss(0.0, 25.0, 90)
    om = width(xi, lam, delta)[0]
    x = np.repeat(xi[:, None], len(t), axis=1)
    y = om[:, None] * t[None, :]
    area = (wx * om)[:, None] * wt[None, :]
    k = 1e-4
    mid = trial_fields(x, y, lam, delta)
    xp, xm = (trial_fields(x + s * k, y, lam, delta) for s in (1, -1))
    yp, ym = (trial_fields(x, y + s * k, lam, delta) for s in (1, -1))
    corners = [trial_fields(x + a * k, y + b * k, lam, delta)[2]
               for a, b in ((1, 1), (1, -1), (-1, 1), (-1, -1))]
    ux, vx, fx = ((p - m) / (2 * k) for p, m in zip(xp, xm))
    uy, vy, fy = ((p - m) / (2 * k) for p, m in zip(yp, ym))
    fxx = (xp[2] - 2 * mid[2] + xm[2]) / k**2
    fyy = (yp[2] - 2 * mid[2] + ym[2]) / k**2
    fxy = (corners[0] - corners[1] - corners[2] + corners[3]) / (4 * k**2)
    gxx, gyy, shear = ux + fx**2 / 2, vy + fy**2 / 2, uy + vx + fx * fy
    density = (fyy**2 + 2 * nu * eps**2 * fxx * fyy + eps**4 * fxx**2
               + 2 * (1 - nu) * eps**2 * fxy**2
               + gxx**2 + 2 * nu * gxx * gyy / eps**2 + gyy**2 / eps**4
               + 0.5 * (1 - nu) * shear**2 / eps**2)
    # two flanks and two half-ridges, times one half
    return 2 * np.sum(area * density), np.abs(gyy).max(), np.abs(shear).max()


# ---------- one-dimensional difference operators ----------
def line_ops(x):
    d = np.diff(x)
    n = len(d)
    c = np.zeros(n + 1)
    c[:-1] += d / 2
    c[1:] += d / 2
    jump = sp.diags([-np.ones(n), np.ones(n)], [0, 1], shape=(n, n + 1))
    touch = abs(jump)
    grad = sp.diags(1 / d) @ jump
    div = -sp.diags(1 / c) @ jump.T
    to_node = sp.diags(1 / c) @ touch.T @ sp.diags(d / 2)
    return d, c, grad, div, to_node, 0.5 * touch


def graded(length, strength, n):
    return length * np.sinh(strength * np.linspace(0, 1, n + 1)) / np.sinh(strength)


def rounded_frame(eta):
    """Frame profile whose discrete arc-length balance is exact."""
    def shape(a):
        p = ETA0 * (a + B * eta / ETA0) * np.exp(-eta / ETA0)
        p[-1] = 0.0
        return p

    def balance(a):
        p = shape(a)
        return p[0] + 0.5 * np.sum(np.diff(p)**2 / np.diff(eta))
    return shape(brentq(balance, -0.6, 0.3))


def slice_bound(eta, frame):
    """Minimum over profiles of the integral of phi''^2/2 + 2(phi-frame)^4."""
    _, c, grad, div, _, _ = line_ops(eta)
    second = (div @ grad).toarray()
    const = np.zeros(len(eta))
    const[0] = -1 / c[0]
    stiff = (second.T * c) @ second
    phi = profile(eta)
    phi[-1] = 0.0

    def parts(p):
        return (np.sum(c * (second @ p + const)**2),
                4 * np.sum(c * (p - frame)**4))
    for _ in range(100):
        psi = phi - frame
        slope = second.T @ (c * (second @ phi + const)) + 8 * c * psi**3
        hess = stiff + np.diag(24 * c * psi**2)
        step = np.zeros_like(phi)
        step[:-1] = np.linalg.solve(hess[:-1, :-1], slope[:-1])
        if slope[:-1] @ step[:-1] < 1e-12:
            break
        size = 1.0
        while sum(parts(phi - size * step)) > sum(parts(phi)) and size > 1e-6:
            size /= 2
        phi = phi - size * step
    return parts(phi), phi


# ---------- full two-dimensional minimization ----------
def ridge_minimum(eps, nx, ny, lam, start=None):
    """Minimize the full energy over shapes with mirror symmetry about crest and mid-length."""
    xi, eta = graded(0.5, 3.5, nx), graded(FLANK, 4.0, ny)
    dx, cx, gx, divx, mx, ax = line_ops(xi)
    dy, cy, gy, divy, my, ay = line_ops(eta)
    ixn, ixe, iyn, iye = (sp.identity(n) for n in (nx + 1, nx, ny + 1, ny))

    def kron(a, b):
        return sp.kron(a, b, format="csr")
    fx, fy = kron(gx, iyn), kron(ixn, gy)
    to_x, to_y = kron(mx, iyn), kron(ixn, my)
    px, py = kron(gx, ay), kron(ax, gy)
    area, cell = np.kron(cx, cy), np.kron(dx, dy)
    nodes = len(area)
    root = sp.diags(np.sqrt(area))
    weight = sp.bmat([
        [np.sqrt(1 - NU**2) * root, None, None],
        [NU * root, root / eps**2, None],
        [None, None, sp.diags(np.sqrt(cell * (1 - NU) / 2) / eps)]], format="csr")
    # bending residual, with symmetry slope 1 at eta = 0
    inside = np.ones(nx + 1)
    inside[0] = 0.0
    kxx = kron(sp.diags(inside) @ divx @ gx, iyn)
    kyy = kron(ixn, divy @ gy)
    k0 = np.zeros((nx + 1, ny + 1))
    k0[:, 0] = -1 / cy[0]
    bend_op = sp.vstack([
        np.sqrt(1 - NU**2) * eps**2 * (root @ kxx),
        root @ (kyy + NU * eps**2 * kxx),
        sp.diags(np.sqrt(2 * (1 - NU) * cell) * eps) @ kron(gx, gy)]).tocsr()
    bend0 = np.concatenate([np.zeros(nodes), np.sqrt(area) * k0.ravel(),
                            np.zeros(len(cell))])
    # in-plane displacements enter linearly and are eliminated exactly
    plane = sp.bmat([[kron(divx, iyn), None],
                     [None, kron(ixn, divy)],
                     [kron(ixe, gy), kron(gx, iye)]], format="csr")
    free_u = np.ones((nx, ny + 1), bool)
    free_u[:, -1] = False
    free_uv = np.flatnonzero(np.concatenate([free_u.ravel(),
                                             np.ones((nx + 1) * ny, bool)]))
    plane = plane[:, free_uv]
    lin = (weight @ plane).tocsr()
    lin2 = (lin.T @ lin).tocsc()
    lin_lu = splu(lin2)
    free_phi = np.ones((nx + 1, ny + 1), bool)
    free_phi[0, :] = False
    free_phi[:, -1] = False
    free = np.flatnonzero(free_phi.ravel())
    bend_free = bend_op[:, free]
    bend2 = (bend_free.T @ bend_free).tocsr()

    def evaluate(p):
        sx, sy = fx @ p, fy @ p
        bare = np.concatenate([to_x @ (sx**2) / 2, to_y @ (sy**2 / 2 - sy),
                               (px @ p) * (py @ p - 1)])
        load = weight @ bare
        z = -lin_lu.solve(lin.T @ load)
        z -= lin_lu.solve(lin.T @ (load + lin @ z))
        res, rb = load + lin @ z, bend_op @ p + bend0
        return 0.5 * (res @ res + rb @ rb), res, rb, bare + plane @ z

    if start is None:
        om = width(xi, lam, (ETA0 / lam)**1.5)[0][:, None]
        start = om * profile(eta[None, :] / om)
    phi = np.array(start, float).reshape(nx + 1, ny + 1)
    phi[0] = rounded_frame(eta)
    phi[:, -1] = 0.0
    phi = phi.ravel()
    energy, res, rb, strain = evaluate(phi)
    damping, converged = 0.1, False
    for _ in range(150):
        jac = sp.vstack([to_x @ sp.diags(fx @ phi) @ fx,
                         to_y @ sp.diags(fy @ phi - 1) @ fy,
                         sp.diags(py @ phi - 1) @ px
                         + sp.diags(px @ phi) @ py]).tocsr()
        jac = (weight @ jac).tocsr()[:, free]
        stress = weight.T @ res
        cross = px.T @ sp.diags(stress[2 * nodes:]) @ py
        geo = (fx.T @ sp.diags(to_x.T @ stress[:nodes]) @ fx
               + fy.T @ sp.diags(to_y.T @ stress[nodes:2 * nodes]) @ fy
               + cross + cross.T).tocsr()[free][:, free]
        slope = jac.T @ res + bend_free.T @ rb
        mixed = jac.T @ lin
        hess = sp.bmat([[jac.T @ jac + geo + (1 + damping) * bend2, mixed],
                        [mixed.T, lin2]], format="csc")
        rhs = np.concatenate([slope, np.zeros(lin.shape[1])])
        step = splu(hess, permc_spec="MMD_AT_PLUS_A").solve(rhs)[:len(free)]
        gain = slope @ step
        if 0 <= gain < 1e-6 * energy and damping <= 0.01:
            converged = True
            break
        accepted = False
        if gain > 0:
            for size in (1.0, 0.5, 0.25, 0.1):
                trial = phi.copy()
                trial[free] -= size * step
                new = evaluate(trial)
                if new[0] < energy:
                    phi, accepted = trial, True
                    energy, res, rb, strain = new
                    break
        damping = damping / 5 if accepted else max(4 * damping, 0.05)
        if damping < 1e-4:
            damping = 0.0
    assert converged, "ridge minimization did not converge"
    middle = nx * (ny + 1)
    return {"e": 4 * energy, "ratio": (rb @ rb) / (res @ res), "phi": phi,
            "curv": -(kyy @ phi + k0.ravel())[middle],
            "strain": strain[middle], "drop": -phi[middle], "eta": eta}


# ---------- bounds for a sharp frame ----------
def moment(p):
    return 4**p * beta(p + 1, p + 1)


bend_a = 0.5 * BEND_NUMBER * moment(-2 / 3)
stretch_b = 0.5 * STRETCH_NUMBER * (32 / 9)**2 * (
    moment(-2 / 3) + moment(1 / 3) + moment(4 / 3) / 4)
lam = (bend_a / (5 * stretch_b))**(1 / 6)
e_upper = bend_a / lam + stretch_b * lam**5
assert abs(trial_energy(0.0, lam, 1e-12) / e_upper - 1) < 3e-3

by_formula = trial_energy(0.1, lam, 0.1)
by_fields, worst_yy, worst_xy = trial_energy_from_displacements(0.1, lam, 0.1)
assert abs(by_fields / by_formula - 1) < 1e-3
assert worst_yy < 1e-5 and worst_xy < 1e-3

long_eta = graded(20.0, 4.0, 400)
(sharp_bend, sharp_stretch), sharp_phi = slice_bound(long_eta, np.zeros(401))
e_lower = sharp_bend + sharp_stretch
guess = [sharp_phi]
for _ in range(3):
    guess.append(np.gradient(guess[-1], long_eta))
bvp = solve_bvp(lambda t, y: np.vstack([y[1], y[2], y[3], -8 * y[0]**3]),
                lambda l, r: np.array([l[1] - 1, l[3], r[0], r[1]]),
                long_eta, np.array(guess), tol=1e-6, max_nodes=20000)
assert bvp.status == 0
fine_t = np.linspace(0, 20, 20001)
sol = bvp.sol(fine_t)
e_lower_bvp = trapezoid(sol[2]**2 + 4 * sol[0]**4, fine_t)
assert abs(e_lower_bvp / e_lower - 1) < 3e-3
assert abs(sharp_bend / sharp_stretch - 5) < 0.05


def eps_of(ratio):
    return (np.sqrt(12) * ratio)**(-1 / 3)


def sharp_sheet_trial(ratio):
    """Trial energy over D alpha^2 with frame rounding h/alpha."""
    eps = eps_of(ratio)
    return trial_energy(eps, lam, (np.sqrt(12) * eps**2 / lam)**1.5) / eps


trial_exponent = np.log10(sharp_sheet_trial(1e9) / sharp_sheet_trial(1e8))
assert abs(trial_exponent - 1 / 3) < 0.005

# ---------- example: polyester film, rough typical properties ----------
young, h, X, alpha = 4e9, 5e-6, 10e-3, 0.3
density, expansion, yield_strain, temperature, warming = 1400.0, 2e-5, 0.02, 300.0, 10.0
D = young * h**3 / (12 * (1 - NU**2))
eps_ex = eps_of(alpha * X / h)
w = eps_ex * X

eps_list = [0.12, eps_ex, 0.05, 0.03]
runs, start = [], None
for eps in eps_list:
    run = ridge_minimum(eps, 16, 32, lam, start)
    start = run["phi"]
    runs.append(run)
eta = runs[0]["eta"]
round_lower = (1 - NU**2) * sum(slice_bound(eta, rounded_frame(eta))[0])
round_upper = [trial_energy(eps, lam, (ETA0 / lam)**1.5) for eps in eps_list]
for run, top in zip(runs, round_upper):
    assert round_lower < run["e"] < top
    assert 4 < run["ratio"] < 8
sizes = [1 / (np.sqrt(12) * eps**3) for eps in eps_list]
scaled = [run["e"] / eps for run, eps in zip(runs, eps_list)]
exponents = np.diff(np.log(scaled)) / np.diff(np.log(sizes))
assert abs(exponents[-1] - 1 / 3) < 0.02
assert abs(runs[-1]["curv"] / runs[-2]["curv"] - 1) < 0.1
finer = ridge_minimum(eps_ex, 24, 48, lam)
mesh_change = finer["e"] / runs[1]["e"] - 1
assert abs(mesh_change) < 0.05

unit = D * alpha**2 / eps_ex
E = unit * finer["e"]
load = density * constants.g * h
weight_energy = load**2 * X**5 / (1440 * D) * 2 * FLANK * w
c12 = 12**(1 / 6)

print(f"profile numbers a, b: {A:.5f}, {B:.5f}")
print(f"trial bending number, stretching number: {BEND_NUMBER:.4f}, {STRETCH_NUMBER:.5f}")
print(f"trial energy terms a, b and best lambda: {bend_a:.4f}, {stretch_b:.4f}, {lam:.4f}")
print(f"sharp frame, upper e and C: {e_upper:.4f}, {c12 * e_upper:.4f}")
print(f"sharp frame, lower e and C at nu=0: {e_lower:.4f}, {c12 * e_lower:.4f}")
print(f"same lower e from differential equation: {e_lower_bvp:.4f}")
print(f"lower C at nu={NU}: {c12 * (1 - NU**2) * e_lower:.4f}")
print(f"lower-bound profile, bending/stretching: {sharp_bend / sharp_stretch:.3f}")
print(f"trial energy at eps=0.1, delta=0.1, formula / displacements: {by_formula:.5f} / {by_fields:.5f}")
print(f"trial exponent, alpha X/h = 1e8 to 1e9: {trial_exponent:.4f}")
print(f"2D minimization, nu={NU}, frame rounding w0/w = {ETA0}, flank width/w = {FLANK}")
for eps, size, run, top in zip(eps_list, sizes, runs, round_upper):
    print(f"eps={eps:.4f} alpha*X/h={size:.0f} e={run['e']:.4f} trial e={top:.4f} "
          f"bend/stretch={run['ratio']:.2f} mid curvature={run['curv']:.3f}")
print(f"lower bound on e with this frame: {round_lower:.4f}")
print("exponents between successive runs: " + ", ".join(f"{p:.4f}" for p in exponents))
print(f"finer mesh at example: e={finer['e']:.4f}, change {100 * mesh_change:.2f} %")
print("Example: polyester film, rough typical properties")
print(f"Young modulus {young / 1e9:.1f} GPa, Poisson ratio {NU}, density {density:.0f} kg/m3")
print(f"h = {h * 1e6:.1f} um, X = {X * 1e3:.1f} mm, alpha = {alpha}, X/h = {X / h:.0f}")
print(f"(X/h)^(1/3) = {(X / h)**(1 / 3):.3f}, alpha^(7/3) = {alpha**(7 / 3):.5f}")
print(f"bending stiffness D = {D * 1e9:.3f} nJ = {D / constants.e:.3e} eV")
print(f"eps = {eps_ex:.5f}, width scale w = {w * 1e3:.4f} mm, frame rounding = {ETA0 * w * 1e6:.1f} um")
print(f"ridge energy E = {E * 1e9:.2f} nJ = {E / constants.e:.3e} eV, C = {c12 * finer['e']:.3f}")
print(f"bounds on E, same frame: {unit * round_lower * 1e9:.2f} to {unit * round_upper[1] * 1e9:.2f} nJ")
print(f"bending/stretching on finer mesh: {finer['ratio']:.2f}")
print(f"mid-ridge radius of curvature: {w / (alpha * finer['curv']) * 1e3:.3f} mm")
print(f"mid-ridge drop below sharp roof line: {alpha * w * finer['drop'] * 1e6:.1f} um")
print(f"mid-ridge strain along ridge: {alpha**2 * eps_ex**2 * finer['strain']:.3e}")
print("Neglected effects")
print(f"finite slope, relative order alpha^2: {alpha**2:.3f}")
print(f"sag under weight of a separate loose strip of span X, end slopes clamped: {load * X**4 / (384 * D) * 1e6:.1f} um")
print(f"height scale alpha*w for comparison: {alpha * w * 1e6:.1f} um")
print(f"bending energy of that strip, as wide as the sheet / ridge energy: {weight_energy / E:.2e}")
print(f"thermal strain, {warming:.0f} K mismatch at {expansion:.0e} per K: {expansion * warming:.1e}")
print(f"bending strain at frame: {h * alpha * (1 + B) / (2 * ETA0 * w):.4f}, rough yield strain: {yield_strain}")
print(f"kT at {temperature:.0f} K / ridge energy: {constants.k * temperature / E:.1e}")
print("tests ok")
```

Printed output:

```
profile numbers a, b: -0.12702, 0.87298
trial bending number, stretching number: 2.2540, 0.00792
trial energy terms a, b and best lambda: 2.3704, 0.1550, 1.2048
sharp frame, upper e and C: 2.3609, 3.5723
sharp frame, lower e and C at nu=0: 0.6245, 0.9450
same lower e from differential equation: 0.6245
lower C at nu=0.35: 0.8292
lower-bound profile, bending/stretching: 5.001
trial energy at eps=0.1, delta=0.1, formula / displacements: 1.91972 / 1.91972
trial exponent, alpha X/h = 1e8 to 1e9: 0.3319
2D minimization, nu=0.35, frame rounding w0/w = 0.1, flank width/w = 8.0
eps=0.1200 alpha*X/h=167 e=1.8869 trial e=2.5575 bend/stretch=7.25 mid curvature=1.058
eps=0.0784 alpha*X/h=600 e=1.8221 trial e=2.1836 bend/stretch=6.52 mid curvature=1.065
eps=0.0500 alpha*X/h=2309 e=1.7932 trial e=2.0914 bend/stretch=6.07 mid curvature=1.066
eps=0.0300 alpha*X/h=10692 e=1.7866 trial e=2.0649 bend/stretch=5.82 mid curvature=1.066
lower bound on e with this frame: 0.5568
exponents between successive runs: 0.3060, 0.3215, 0.3309
finer mesh at example: e=1.8170, change -0.28 %
Example: polyester film, rough typical properties
Young modulus 4.0 GPa, Poisson ratio 0.35, density 1400 kg/m3
h = 5.0 um, X = 10.0 mm, alpha = 0.3, X/h = 2000
(X/h)^(1/3) = 12.599, alpha^(7/3) = 0.06025
bending stiffness D = 47.483 nJ = 2.964e+11 eV
eps = 0.07836, width scale w = 0.7836 mm, frame rounding = 78.4 um
ridge energy E = 99.10 nJ = 6.185e+11 eV, C = 2.749
bounds on E, same frame: 30.37 to 119.09 nJ
bending/stretching on finer mesh: 6.45
mid-ridge radius of curvature: 2.452 mm
mid-ridge drop below sharp roof line: 42.3 um
mid-ridge strain along ridge: 5.742e-05
Neglected effects
finite slope, relative order alpha^2: 0.090
sag under weight of a separate loose strip of span X, end slopes clamped: 37.6 um
height scale alpha*w for comparison: 235.1 um
bending energy of that strip, as wide as the sheet / ridge energy: 8.72e-04
thermal strain, 10 K mismatch at 2e-05 per K: 2.0e-04
bending strain at frame: 0.0179, rough yield strain: 0.02
kT at 300 K / ridge energy: 4.2e-14
tests ok
```
